STUDENT: A single-domain Si(001)2×1 surface on a vicinal wafer reflects x- and y-polarised light differently. The bulk crystal is cubic, and the wafer is tilted. Why isn't the tilt itself the cause?

LECTURER: In linear, local optics the bulk response is a second-rank tensor, and cubic symmetry makes it a scalar, ε_b. A scalar looks the same along every direction, so cutting the wafer at a tilt leaves the bulk isotropic. The anisotropy has to sit in the surface layer.

Let x lie in the surface along the dimer bonds and y along the dimer rows. I model the layer by a thickness d and dielectric functions εx and εy, with principal axes along x, y and the wafer normal. Steps count as part of this layer.

Light arrives from vacuum along the wafer normal z. Fields vary as exp(−iωt), k = ω/c = 2π/λ with λ the vacuum wavelength, and n = √ε_b with Im n ≥ 0. The layer fills 0 < z < d, and r is the ratio of reflected to incident electric field at z = 0. The claim, to first order in kd, is

Δr/r ≡ 2(rx − ry)/(rx + ry) = −(4πi d/λ)(εx − εy)/(ε_b − 1).

STUDENT: Convince me twice, by different methods.

FIRST DERIVATION: MATCHING FIELDS

LECTURER: Take polarisation j, either x or y, and a uniform layer with index nj = √εj. Inside it the field is A exp(i nj k z) + B exp(−i nj k z). Below it there is a single wave travelling into the bulk.

The electric field and its z-derivative are continuous. At z = d this gives

B/A = σp, with σ = (nj − n)/(nj + n) and p = exp(2i nj kd).

At z = 0 it gives 1 + r = A + B and 1 − r = nj(A − B). Dividing the second by the first,

Y ≡ (1 − r)/(1 + r) = nj(1 − σp)/(1 + σp).

STUDENT: That still contains nj everywhere. Your claim contains εj.

LECTURER: Expand it. At p = 1, Y = n, which is the bare bulk. The slope there is

dY/dp = −2njσ/(1 + σ)² = −(εj − ε_b)/(2nj).

To first order p − 1 = 2i nj kd, so nj cancels:

Y = n − ikd(εj − ε_b).

Now r = (1 − Y)/(1 + Y) and dr/dY = −2/(1 + Y)². With r0 = (1 − n)/(1 + n) for the bare bulk,

rj − r0 = 2ikd(εj − ε_b)/(1 + n)².

Divide by r0. Since (1 + n)(1 − n) = 1 − ε_b,

(rj − r0)/r0 = −2ikd(εj − ε_b)/(ε_b − 1).

Subtract the y result from the x result. The ε_b in the numerators drops out. To this order (rx + ry)/2 may be replaced by r0 in the denominator, and 2k = 4π/λ. That is the claim.

SECOND DERIVATION: COMPARING TWO WAVE EQUATIONS

STUDENT: You assumed a uniform slab. A reconstructed surface needn't be one.

LECTURER: Then let εx(z) and εy(z) vary through the layer, and don't solve for the fields at all. They obey

Ex″ = −k²εx Ex and Ey″ = −k²εy Ey.

Define W = Ex Ey′ − Ey Ex′. Differentiating, the products of first derivatives cancel:

W′ = k²(εx − εy) Ex Ey.

Integrate from 0 to d. At z = d both fields join waves proportional to exp(inkz), so Ey′/Ey = Ex′/Ex = ink and W(d) = 0. At z = 0, Ej = 1 + rj and Ej′ = ik(1 − rj), so

W(0) = ik[(1 + rx)(1 − ry) − (1 + ry)(1 − rx)] = 2ik(rx − ry).

Therefore

rx − ry = (ik/2) ∫ (εx − εy) Ex Ey dz, taken from 0 to d.

STUDENT: You haven't said the layer is thin.

LECTURER: Not yet; this identity holds for any d. Now make it thin. Both fields in the layer tend to the bare-surface value 1 + r0 = 2/(1 + n), so to first order

rx − ry = [2ik/(1 + n)²] ∫ (εx − εy) dz.

Dividing by r0 gives

Δr/r = −(4πi/λ) ∫ (εx − εy) dz/(ε_b − 1).

For a uniform layer the integral is d(εx − εy), and the first result returns.

WHAT THE MEASUREMENT GIVES

STUDENT: So I can measure d, then εx, then εy?

LECTURER: No. To first order, doubling d and halving εx − εy changes nothing. Adding the same amount to εx and εy changes nothing either. With ε_b and λ known, a complex Δr/r yields the product d(εx − εy). Steps and dimers enter through the same integral, so one value of Δr/r can't separate them.

STUDENT: My detector sees intensity, though.

LECTURER: Put R = |r|² and w = (rx − ry)/(rx + ry), which is half of Δr/r. Then rx and ry are proportional to 1 + w and 1 − w, and

ΔR/R ≡ 2(Rx − Ry)/(Rx + Ry) = 4 Re w/(1 + |w|²).

To first order this is 2 Re(Δr/r), or

ΔR/R = (8πd/λ) Im[(εx − εy)/(ε_b − 1)].

That is one real combination at each wavelength, not the full complex product.

STUDENT: And if I use exp(+iωt)?

LECTURER: Then every dielectric function and reflection amplitude is replaced by its complex conjugate, and i by −i. The real part, and hence ΔR/R, stays the same.

STUDENT: Why insist on a single domain?

LECTURER: Suppose a fraction f of the area is rotated by 90° and the reflected amplitudes add by area. Then rx − ry is multiplied by 1 − 2f while rx + ry is unchanged. At f = 1/2 the signal vanishes.

A SHIFTED CRITICAL POINT

STUDENT: I was told the spectrum looks like a derivative of the bulk dielectric function.

LECTURER: Under an extra premise, that derivative appears as one factor in Δr/r. Let the bulk have a constant background plus one resonance, at photon energy E:

ε_b(E) = b + a/(G − E − iΓ).

Let the layer have the same b, a and Γ, but resonance energies G + sx and G + sy for the two polarisations. Because G and E enter as G − E, a derivative with respect to G is minus one with respect to E. For shifts small compared with |G − E − iΓ|,

εx − εy = −(sx − sy) dε_b/dE,

Δr/r = (4πi d/λ)(sx − sy)(dε_b/dE)/(ε_b − 1).

STUDENT: So ΔR/R is the real part of dε_b/dE?

LECTURER: Not in general. The factor i/[λ(ε_b − 1)] is complex and depends on energy, so it mixes the real and imaginary parts of the derivative.

STUDENT: Give me numbers.

LECTURER: Put G at the compiled direct gap of Si, 3.35 eV (Tiago 2004, temperature not stated). The rest are assumed model parameters: b = 10, a = 3 eV, Γ = 0.1 eV, d = 0.5 nm, and sx = −sy with sx − sy = 20 meV. The results belong to this model, not to a measured silicon surface.

At E = 3.3 eV, λ = 376 nm and ε_b = 22.0 + 24.0i. The difference εx − εy has real part 2.89 and imaginary part −3.80. The thin-layer formula gives Δr/r with real part −0.00245 and imaginary part 5.03 × 10⁻⁴, so ΔR/R = −0.00491.

STUDENT: And without the approximations?

LECTURER: The derivative form gives ΔR/R = −0.00493. The full matching formula for Y, with no expansion in d, gives −0.00485.

WHAT EACH ROUTE ASSUMES

STUDENT: Which premises do the two derivations share?

LECTURER: Both assume:
- normal incidence from vacuum;
- linear, local, nonmagnetic response;
- an isotropic bulk with ε_b ≠ 1 and no wave returning from the back of the wafer;
- a laterally uniform layer with principal axes along x, y and z;
- a layer thin enough for first order in kd, including small |nj|kd.

STUDENT: And where do they differ?

LECTURER: The matching route assumes a uniform slab with sharp faces and nonzero nj. It solves for each reflection amplitude and then subtracts.

The wave-equation route allows any bounded profiles εx(z) and εy(z). It obtains the difference directly, and uses thinness when it replaces the fields in the layer by the bare-surface field. For a nonuniform layer, d(εx − εy) therefore means the integral of εx − εy through the layer.